# Internal strain of sheared zincblende: Keating relaxation before tight binding

When a zincblende crystal is sheared, its lattice vectors do not fix where the atoms sit. The cell has two atoms, and the shear removes the symmetry that held one at the centre of a regular tetrahedron of the other. The cation sublattice slides by about a picometre at 1% shear. Tight-binding hopping depends on bond lengths and directions, so this slide enters the bands at first order in strain. The scheme below finds it with the Keating force field, checks it against a closed formula, and hands the bonds to an $sp^3$ Hamiltonian.

## Conventions and energy

Let $a$ be the cubic edge and $d_0=\sqrt3a/4$ the bond length. From an anion, the four cations lie at $(a/4)\mathbf t_i$ with

$$\mathbf t_i=(1,1,1),\ (1,-1,-1),\ (-1,1,-1),\ (-1,-1,1).$$

Each satisfies $t_xt_y=t_z$, and $\sum_i\mathbf t_i=0$. The Keating energy is

$$E=\frac{3}{8d_0^2}\Big[\alpha\sum_{\rm bonds}(r^2-d_0^2)^2+\beta\sum_{\rm angles}\big(\mathbf r_i\cdot\mathbf r_j+\tfrac{d_0^2}{3}\big)^2\Big].$$

Each angle is counted once, about its central atom. A primitive cell has four bonds and twelve angles, six about each atom. The constants $\alpha$ and $\beta$ measure bond stretching and angle bending. Coulomb forces are omitted here and estimated later.

Apply the symmetric shear $\varepsilon_{xy}=\varepsilon_{yx}=e$, so that the engineering shear is $\gamma=2e$. The bonds become

$$\mathbf r_i=\frac a4(1+\varepsilon)\mathbf t_i+\mathbf u,$$

where $\mathbf u$ is the cation shift relative to the anion, beyond the affine positions. Because $\sum_i\mathbf t_i=0$, the mean of the four bonds is $\mathbf u$. This gives a direct way to read the internal strain from coordinates.

The twofold axis along $z$ survives the shear and reverses $u_x$ and $u_y$. The energy is therefore stationary at $u_x=u_y=0$, and the shift sought is $\mathbf u=(0,0,u)$. The internal-strain parameter is defined by

$$u=-\zeta\,\frac{ae}{2}.$$

## Derivation of the parameter

Write $w=u/a$. The squared bond length has an in-plane part $(a^2/16)(2+2e^2+4et_z)$ and a vertical part $(at_z/4+u)^2$. Subtracting $d_0^2=3a^2/16$ gives

$$\frac{r^2-d_0^2}{a^2}=t_zp+q,\qquad p=\frac e4+\frac w2,\quad q=\frac{e^2}{8}+w^2.$$

For the angles, take first the two bonds with $t_z=+1$. Their in-plane product is $-(a^2/8)(1+e)^2$ and their vertical product is $(a/4+u)^2$. Adding $d_0^2/3=a^2/16$ and dividing by $a^2$ gives $p'+q'$, where

$$p'=\frac w2-\frac e4,\qquad q'=w^2-\frac{e^2}{8}.$$

The two bonds with $t_z=-1$ give $-p'+q'$ by the same steps. In the four mixed pairs the in-plane products cancel, and the vertical product leaves $w^2$.

Now sum over the cell. The bonds give $2(p+q)^2+2(-p+q)^2=4p^2+4q^2$. The angles about one atom give $2p'^2+2q'^2+4w^4$. The other atom sees reversed bonds, whose products are the same, so this sum is doubled. With $3/(8d_0^2)=2/a^2$,

$$E_{\rm cell}=8a^2\left[\alpha(p^2+q^2)+\beta(p'^2+q'^2+2w^4)\right].$$

For small shear, $q$, $q'$ and $w^2$ are of second order and drop out of the leading energy. Setting the derivative with respect to $w$ to zero gives

$$\alpha\Big(\frac e4+\frac w2\Big)+\beta\Big(\frac w2-\frac e4\Big)=0
\quad\Rightarrow\quad w=-\frac e2\,\frac{\alpha-\beta}{\alpha+\beta},$$

and hence

$$\boxed{\zeta=\frac{\alpha-\beta}{\alpha+\beta}}.$$

Bond stretching favours $\zeta=1$, where $p=0$ and bond lengths are unchanged to first order. Angle bending favours $\zeta=-1$, where $p'=0$. If $\alpha=\beta$ the two balance and the affine positions are already relaxed. If anion-centred and cation-centred angles have different constants, each multiplies the same function, so $\beta$ is replaced by their mean.

Cyclic permutation and linearity extend the result to a general small strain:

$$\mathbf u=-\frac{\zeta a}{2}(\varepsilon_{yz},\varepsilon_{zx},\varepsilon_{xy}).$$

Normal strains keep all three twofold axes and produce no shift. A trigonal strain with equal shear components moves the cation along the $[111]$ axis, towards $[\bar1\bar1\bar1]$ when the shear and $\zeta$ are both positive. For a simple shear $x\to x+\gamma y$, use $e=\gamma/2$; the accompanying rotation does not alter this law at first order.

## Finite shear

Keeping all terms in $dE_{\rm cell}/dw=0$ gives

$$\frac{\alpha+\beta}{2}w+\frac{\alpha-\beta}{4}e+\frac{\alpha-\beta}{2}we^2+(4\alpha+12\beta)w^3=0.$$

Insert $w=-\zeta e/2+\delta$ and keep terms of order $e^3$:

$$\delta=e^3\left[\frac{\zeta^2}{2}+\frac{\alpha+3\beta}{\alpha+\beta}\zeta^3\right].$$

The value read from coordinates, $\zeta_{\rm eff}=-2w/e$, is then

$$\zeta_{\rm eff}\simeq\zeta-e^2\left[\zeta^2+\frac{2(\alpha+3\beta)}{\alpha+\beta}\zeta^3\right].$$

A correct relaxation therefore differs slightly from the formula, and at small shear the difference falls to about a quarter when the shear is halved.

## A second check: the shear modulus

At the minimum, $p=(e/4)(1-\zeta)$ and $p'=-(e/4)(1+\zeta)$. Since $1-\zeta=2\beta/(\alpha+\beta)$ and $1+\zeta=2\alpha/(\alpha+\beta)$,

$$E_{\rm cell}=\frac{a^2e^2}{2}\,\frac{4\alpha\beta^2+4\beta\alpha^2}{(\alpha+\beta)^2}=\frac{2a^2e^2\alpha\beta}{\alpha+\beta}.$$

Divide by the cell volume $a^3/4$ and equate the result to $\tfrac12C_{44}\gamma^2=2C_{44}e^2$:

$$C_{44}=\frac{4\alpha\beta}{a(\alpha+\beta)}.$$

With $w=0$ the same steps give the clamped value $C_{44}^{(0)}=(\alpha+\beta)/a$. Their ratio is $1-\zeta^2$. This checks the energy scale, which $\zeta$ alone cannot do: multiplying both constants by one factor leaves $\zeta$ unchanged.

## Algorithm

```
input a, alpha, beta, deformation F = 1 + strain
build 8-atom cubic cell; list 16 bonds with image shifts
list 48 angles, each once
x = affine positions + random displacements (about 1 pm)
repeat
    g = analytic energy gradient
    stop if max|g| < force tolerance
    H = central differences of g, symmetrized
    solve H dx = -g by least squares, dropping translations
    x = x + dx
form bonds r = x_cation + F*(image shift) - x_anion
require the same four bonds at every anion
u = mean of four bonds; zeta_eff = -2*u_z/(a*e)
require agreement with the formula within the e^2 error
pass F and the four bonds to the tight-binding code
```

All 24 coordinates are free, so rigid motion of the sublattices is a result of the relaxation. The random start means that the symmetric structure is found, not assumed. Newton's method can also stop at a saddle point, so in a new problem check that the Hessian's eigenvalues are positive, apart from the three zeros of translation.

**Cost.** For $N$ atoms the gradient costs $O(N)$. The difference Hessian needs $6N$ gradients, hence $O(N^2)$ work and storage, and the dense solve costs $O(N^3)$. This is negligible for eight atoms. A large alloy or quantum-dot cell calls for a sparse Hessian or conjugate gradients.

**Stability.** From the small-strain energy, the curvature for sliding the sublattices is $d^2E_{\rm cell}/du^2=4(\alpha+\beta)$, which is positive. If a force $f$ remains on every cation, with the opposite force on every anion, the errors are

$$\delta u=\frac{f}{4(\alpha+\beta)},\qquad |\delta\zeta|=\frac{2|\delta u|}{ae}.$$

The smaller the shear, the tighter the force tolerance must be. Sliding is the stiffest motion of the eight-atom cell in the example below. Uneven forces act on softer motions too: with no force component above $f$, they can still change one component of a single bond by up to about eight times $f/[4(\alpha+\beta)]$. At $\beta=0$ the problem becomes ill-conditioned: 16 bond lengths cannot fix the 21 coordinates left after removing translations, so in the unstrained cell at least five motions (in fact six) cost no energy at second order. Under shear the bonds remain slightly stretched ($q>0$), and this tension gives those motions a stiffness of order $\alpha e^2$, only 0.012 N/m at $e=0.005$. Newton's method still converges there, but in more steps, and small residual forces displace the atoms strongly.

## What the coordinates do to the bands

Take one $s$ and three $p$ orbitals per atom, nearest-neighbour hopping scaled as $(d_0/r)^\eta$, and no spin. At $\Gamma$ the anion–cation $p$ block is

$$T_{ij}=\sum_{\rm bonds}\Big(\frac{d_0}{r}\Big)^\eta\left[A\,l_il_j+V_{pp\pi}\delta_{ij}\right],\qquad A=V_{pp\sigma}-V_{pp\pi},$$

with $\mathbf l=\mathbf r/r$. Without strain $\sum l_i^2=4/3$, so each diagonal element is $V=\tfrac43(V_{pp\sigma}+2V_{pp\pi})$.

To first order in shear,

$$r^2=d_0^2\left[1+\tfrac43e(1-\zeta)t_z\right],\qquad r_xr_y=\frac{a^2}{16}(t_z+2e).$$

The $xy$ element contains $r_xr_y\,r^{-(\eta+2)}$. Expanding the power, using $a^2/(16d_0^2)=1/3$, and summing with $\sum t_z=0$ and $\sum t_z^2=4$ gives

$$T_{xy}=W=\frac{4A}{3}e\left[2-\frac23(\eta+2)(1-\zeta)\right].$$

The first term comes from the change in $r_xr_y$, the second from the power of $r$. In the factor $\eta+2$, the $\eta$ is the length dependence of the hopping and the 2 comes from normalizing the direction cosines. First-order changes of the diagonal elements are proportional to $\sum t_z$ and vanish.

The orbitals $(p_x\pm p_y)/\sqrt2$ have hopping $V\pm W$. Symmetry keeps them apart from each other and from $s$ and $p_z$. With on-site energies $E_{pa}$ and $E_{pc}$, the lower level of each two-state problem is

$$E_\pm=\frac{E_{pa}+E_{pc}}2-\sqrt{(V\pm W)^2+\Big(\frac{E_{pc}-E_{pa}}2\Big)^2}.$$

Let $R$ be the root at $W=0$. Then $E_\pm$ shifts by $\mp(V/R)W=\pm ne$, where

$$n=-\frac VR\,\frac{4A}{3}\left[2-\frac23(\eta+2)(1-\zeta)\right].$$

The splitting is $E_+-E_-=2ne$, and the shear deformation potential is $d=n/\sqrt3$. The splitting vanishes at $\zeta=1-3/(\eta+2)$, which is $1/4$ for $\eta=2$. An unrelaxed structure can therefore put the wrong state on top.

## Worked example

Use rough GaAs-like values: $a=0.565$ nm, $\alpha=41$ N/m, $\beta=9$ N/m, and 1% engineering shear, $e=0.005$. The formula gives

$$\zeta=\frac{41-9}{41+9}=0.640.$$

Newton's method converged in three steps. The relaxed coordinates give $u=-0.904$ pm and $\zeta_{\rm eff}=0.639972$. The finite-shear bracket is 1.12, which predicts a deficit of $1.12\times0.005^2=2.8\times10^{-5}$, as found. Halving the shear gives 0.639993.

The bonds with $t_z=+1$ have length 0.24495 nm and those with $t_z=-1$ have 0.24436 nm. Without relaxation they would be 0.24547 and 0.24384 nm. Relaxation removes most of the length difference, but not all of it. The energies give $C_{44}=52.2$ GPa relaxed and 88.5 GPa clamped, so the shear stress is about 0.52 GPa.

For the bands take, in eV, $E_{sa}=-8.3$, $E_{pa}=1.0$, $E_{sc}=-2.7$, $E_{pc}=3.7$, $V_{ss\sigma}=-1.6$, $V_{pp\sigma}=3.0$, $V_{pp\pi}=-0.8$, with $sp\sigma$ hoppings 1.9 (anion $s$) and 2.5 (cation $s$), and $\eta=2$. The unstrained gap at $\Gamma$ is 1.44 eV. Here $V=1.867$ eV, $R=2.304$ eV and $4A/3=5.067$ eV, so

$$n=-0.810\times5.067\times1.04=-4.27\ {\rm eV}.$$

Diagonalization gives a splitting of $-42.7$ meV, hence $d=-2.5$ eV. Halving the shear changes $n$ by less than 0.001 eV. With clamped coordinates the last factor is $-0.667$ and the splitting is $+27.4$ meV. In this model, omitting relaxation reverses the order of the two states.

The eight-atom cell also checks the transfer of coordinates. Its spectrum at $\Gamma$ must contain the primitive-cell spectra at $\Gamma$ and at the three $X$ points of the deformed lattice. The two sorted lists of 32 energies agree to about $10^{-14}$ eV.

## Neglected effects and the real material

Spin-orbit coupling changes the pattern of levels. Without it the shear moves the three valence states by $+21.5$ meV ($x-y$), $-0.9$ meV ($z$) and $-21.2$ meV ($x+y$): 42.7 meV is the full spread, and the top pair is 22.4 meV apart. In the $p$ triplet the shear acts as $-ne(L_xL_y+L_yL_x)$. Projected on $J=3/2$, this becomes $-(ne/3)(J_xJ_y+J_yJ_x)$; the factor follows from the stretched state, where $3L_z^2-L^2=1$ and $3J_z^2-J^2=3$. The eigenvalues of $J_xJ_y+J_yJ_x$ are $\pm\sqrt3$, so the top pair splits by $2|n|e/\sqrt3=24.6$ meV when spin-orbit coupling is much larger than $|n|e$. Diagonalization with a spin-orbit splitting of 0.35 eV gives 24.7 meV. Since $k_BT=25.9$ meV at 300 K, holes would occupy both levels.

The other estimates are spinless and keep the lattice strain fixed:

- **Coulomb forces.** Effective charges $\pm2$ screened by 11 were summed by Ewald's method. A term $L\sum(r^2-d_0^2)$ restores equilibrium: uniform stretching by $s$ changes the Coulomb energy $E_C$ by $-sE_C$ and this term by $8Ld_0^2s$, so $L=E_C/(8d_0^2)$. With $\alpha,\beta$ held fixed, $\zeta$ falls to 0.598 and the splitting to $-38.1$ meV. The value depends on the restoring term: one linear in $r$ gives 0.605. It also assumes zero macroscopic field. The shift $u$ polarizes the crystal along $z$, and in an open-circuit layer normal to $z$ the depolarizing field adds about 23 N/m to the sliding stiffness, which lowers $\zeta$ to 0.53 in this rigid-ion model.
- **Angle constant.** Raising $\beta$ to 10 N/m gives $\zeta=0.608$ and $-39.2$ meV.
- **Hopping exponent.** Using $\eta=3$ gives $-32.8$ meV.
- **On-site field.** A trial term $K(\sum l_il_j-\tfrac43\delta_{ij})$ on both atoms, with $K=0.5$ eV, gives $-32.6$ meV.

For real GaAs, $C_{44}$ is roughly 60 GPa and $\zeta$ roughly 0.5 to 0.6, so the force field is somewhat too soft in shear and its internal shift somewhat large. The magnitude of $d$ is roughly 4 to 5 eV, about twice the model's value. The bands thus illustrate the coordinate transfer and do not predict GaAs; among other things, $d$ orbitals are missing. An excited $s$ orbital would not change $n$, because symmetry keeps it apart from $p_x\pm p_y$. Real layers also have nonuniform strain and, in alloys, unequal bonds. There the single-$\zeta$ check applies to a uniform reference cell, while the actual structure needs its own relaxation.

## Failure modes

- **Reversed sublattice.** If the cation lies at $-(a/4)(1,1,1)$ from the anion, inversion leaves the strain unchanged but reverses $u$. The sign in the check must change too.
- **Angles counted twice.** This replaces $\beta$ by $2\beta$. In the example $\zeta$ would become $(41-18)/(41+18)=0.39$.
- **Wrong periodic image.** The mean bond equals $\mathbf u$ only if all four vectors join true neighbours. Compare bond vectors, not wrapped atomic coordinates.
- **Loose forces.** Here $4(\alpha+\beta)=200$ N/m, or 1248 eV/nm². A remaining force of 0.1 eV/nm on every cation, balanced by the opposite force on every anion, shifts the cations by 0.08 pm and $\zeta$ by 0.06. Since $2ne$ changes by 109 meV per unit $\zeta$, the splitting is then wrong by about 6 meV.
